# QED full CI for minimal-basis H2 in a one-mode cavity: a program that tests the result

```python
"""QED full CI for minimal-basis H2 in a one-mode cavity.
Result under test: H = He + hw b'b - sqrt(hw/(2 eps0 V)) mu (b+b')
+ mu^2/(2 eps0 V) splits by (electronic inversion parity)*(-1)^n.
The even block gives a non-negative ground-state shift; the odd block
gives two polaritons split by about 2g when hw equals the bare gap.
Symbols: g,u = bonding and antibonding orbitals; X,Z = lower and upper
gerade singlets; B = ungerade singlet; V = mode volume; n = photon number;
N = largest photon number kept; mu = electronic dipole along the bond.
Energies are in aJ (1e-18 J), dipoles in C m, volumes in m^3.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from pyscf import gto

e = sc.e
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0] * 1e18
to_ev = 1e-18 / e
nm3 = 1e-27

# Integrals over symmetry orbitals
R = 74e-12
half = R / a0 / 2
mol = gto.M(atom=[["H", (0, 0, -half)], ["H", (0, 0, half)]],
            basis="sto-3g", unit="Bohr", verbose=0)
S = mol.intor("int1e_ovlp")[0, 1]
C = np.array([[1, -1], [1, 1]]) / np.sqrt([2 * (1 + S), 2 * (1 - S)])
h = C.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ C * hartree
eri = np.einsum("abcd,ap,bq,cr,ds->pqrs", mol.intor("int2e"),
                C, C, C, C, optimize=True) * hartree
z = C.T @ mol.intor("int1e_r")[2] @ C * a0
zz = C.T @ mol.intor("int1e_rr")[8] @ C * a0**2
Enn = mol.energy_nuc() * hartree
zgu, qg, qu = z[0, 1], zz[0, 0], zz[1, 1]
assert abs(zgu / (R / (2 * np.sqrt(1 - S**2))) - 1) < 1e-8

# Derived matrices in the singlet basis gg, uu, (gu+ug)/sqrt(2)
Jgg, Juu = eri[0, 0, 0, 0], eri[1, 1, 1, 1]
Jgu, K = eri[0, 0, 1, 1], eri[0, 1, 0, 1]
He = np.array([[2 * h[0, 0] + Jgg + Enn, K, 0],
               [K, 2 * h[1, 1] + Juu + Enn, 0],
               [0, 0, h[0, 0] + h[1, 1] + Jgu + K + Enn]])
M = -e * np.sqrt(2) * zgu * np.array([[0, 0, 1], [0, 0, 1], [1, 1, 0]])
Q = e**2 * np.array([[2 * qg, 2 * zgu**2, 0],
                     [2 * zgu**2, 2 * qu, 0],
                     [0, 0, qg + qu + 2 * zgu**2]])
E_T = h[0, 0] + h[1, 1] + Jgu - K + Enn
Q_T = e**2 * (qg + qu - 2 * zgu**2)


def kappa(V):
    """1/(2 eps0 V) in aJ/(C m)^2."""
    return 1e18 / (2 * sc.epsilon_0 * V)


def qed_matrix(H_el, mu, mu2, hw, V, N):
    b = np.diag(np.sqrt(np.arange(1, N + 1)), 1)
    one_ph, one_el = np.eye(N + 1), np.eye(len(H_el))
    return (np.kron(H_el + kappa(V) * mu2, one_ph)
            + hw * np.kron(one_el, np.diag(np.arange(N + 1)))
            - np.sqrt(hw * kappa(V)) * np.kron(mu, b + b.T))


def parity_signs(electronic, N):
    return np.kron(electronic, (-1.0) ** np.arange(N + 1))


def blocks(hw, V, N, mu2=Q):
    H = qed_matrix(He, M, mu2, hw, V, N)
    p = parity_signs([1, 1, -1], N)
    return [H[np.ix_(p == s, p == s)] for s in (1, -1)]


def levels(hw, V, N, mu2=Q):
    return [np.linalg.eigvalsh(B) for B in blocks(hw, V, N, mu2)]


# Bare electronic states
w, U = np.linalg.eigh(He[:2, :2])
E_X, E_Z = w
vX, vZ = np.append(U[:, 0], 0), np.append(U[:, 1], 0)
if vX[0] < 0:
    vX = -vX
vB = np.array([0.0, 0.0, 1.0])
E_B = He[2, 2]
gap = E_B - E_X
mu_XB, mu_ZB = vX @ M @ vB, vZ @ M @ vB

# Independent electronic road: fermion operators, all two-electron states
A, P, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ann = []
for k in range(4):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, P if j < k else A if j == k else I2)
    ann.append(op)


def one_body(t):
    return sum(t[p, q] * ann[2 * p + s].T @ ann[2 * q + s]
               for p in range(2) for q in range(2) for s in range(2))


def two_body(v):
    total = np.zeros((16, 16))
    for p, q, r, s in np.ndindex(2, 2, 2, 2):
        for i, j in np.ndindex(2, 2):
            total += v[p, q, r, s] * (ann[2 * p + i].T @ ann[2 * r + j].T
                                      @ ann[2 * s + j] @ ann[2 * q + i])
    return total


two = np.where(np.isclose(np.diag(one_body(np.eye(2))), 2))[0]
pick = np.ix_(two, two)
F_H = (one_body(h) + two_body(eri) / 2 + Enn * np.eye(16))[pick]
F_M = (-e * one_body(z))[pick]
F_Q = (e**2 * (one_body(zz) + two_body(np.einsum("pq,rs->pqrs", z, z))))[pick]
u_count = np.diag(one_body(np.diag([0., 1.])))[two]

V0, N0 = 1 * nm3, 5
F_full = qed_matrix(F_H, F_M, F_Q, gap, V0, N0)
even, odd = levels(gap, V0, N0)
triplet = E_T + kappa(V0) * Q_T + gap * np.arange(N0 + 1)
union = np.sort(np.concatenate([even, odd, np.repeat(triplet, 3)]))
assert np.allclose(np.linalg.eigvalsh(F_full), union, rtol=0, atol=1e-9)

# Combined parity commutes with H; a static field along the bond spoils it
Pi = np.diag(parity_signs((-1.0) ** np.round(u_count), N0))
assert np.abs(F_full @ Pi - Pi @ F_full).max() < 1e-9
field = 1e9  # V/m
F_static = qed_matrix(F_H - field * F_M * 1e18, F_M, F_Q, gap, V0, N0)
assert np.abs(F_static @ Pi - Pi @ F_static).max() > 1e-3

# Independent photon road: oscillator coordinate x on a sinc grid
x = np.linspace(-8, 8, 81)
dx = x[1] - x[0]
d = np.subtract.outer(np.arange(81), np.arange(81))
T = np.where(d == 0, np.pi**2 / 6,
             (-1.0) ** d / np.where(d == 0, 1, d) ** 2) / dx**2
osc = T + np.diag(x**2 / 2 - 0.5)
H_grid = (np.kron(He + kappa(V0) * Q, np.eye(81))
          + gap * np.kron(np.eye(3), osc)
          - np.sqrt(2 * gap * kappa(V0)) * np.kron(M, np.diag(x)))
fock = np.sort(np.concatenate(levels(gap, V0, 14)))
assert np.allclose(np.linalg.eigvalsh(H_grid)[:4], fock[:4],
                   rtol=0, atol=1e-7)

# Ground energy never falls below the bare one, at any truncation
for V in (0.05 * nm3, V0, 20 * nm3):
    for factor in (0.2, 1.0, 3.0):
        ground = [levels(factor * gap, V, N)[0][0] for N in range(7)]
        assert min(ground) > E_X - 1e-11
        assert np.all(np.diff(ground) < 1e-11)


# Perturbation formulas: shift, splitting, movement of polariton centre
def series(V):
    g = np.sqrt(gap * kappa(V)) * abs(mu_XB)
    gZ = np.sqrt(gap * kappa(V)) * abs(mu_ZB)
    DX, DB = kappa(V) * (vX @ Q @ vX), kappa(V) * Q[2, 2]
    centre = (DB + DX - gZ**2 / (E_Z - E_B + gap) - g**2 / gap) / 2
    return np.array([DX - g**2 / (2 * gap), 2 * g, centre])


def numeric(V, N=10):
    ev, od = levels(gap, V, N)
    return np.array([ev[0] - E_X, od[1] - od[0],
                     (od[0] + od[1]) / 2 - E_X - gap])


error_near = numeric(25 * nm3) / series(25 * nm3) - 1
error_far = numeric(100 * nm3) / series(100 * nm3) - 1
assert np.all(np.abs(error_far) < 1e-2)
assert np.all(np.abs(error_near / error_far - 4) < 0.4)

# Main results and controls
main, approx = numeric(V0, N0), series(V0)
assert np.allclose(main, numeric(V0, 14), rtol=0, atol=1e-6)
no_square = levels(gap, V0, N0, 0 * Q)[0][0] - E_X
projected = levels(gap, V0, N0, M @ M)[0][0] - E_X
assert no_square < 0 < projected < main[0]


def polariton_gap(ratio):
    od = levels(ratio * gap, V0, N0)[1]
    return od[1] - od[0]


best = minimize_scalar(polariton_gap, bounds=(0.85, 1.15), method="bounded",
                       options={"xatol": 1e-8})
assert 0.86 < best.x < 1.14 and best.fun <= main[1]

p = parity_signs([1, 1, -1], N0)
vec = np.linalg.eigh(blocks(gap, V0, N0)[1])[1]
ph = np.eye(N0 + 1)
B0, X1 = np.kron(vB, ph[0])[p == -1], np.kron(vX, ph[1])[p == -1]
weights = [[(s @ vec[:, k]) ** 2 for s in (B0, X1)] for k in (0, 1)]
assert min(sum(pair) for pair in weights) > 0.9


def show(label, value, unit="aJ", digits=6):
    print(f"{label} = {value:.{digits}f} {unit}")


show("R", R * 1e12, "pm", 1)
show("V", V0 / nm3, "nm^3", 1)
show("overlap S", S, "(no unit)")
for label, value in (("h_g", h[0, 0]), ("h_u", h[1, 1]), ("J_gg", Jgg),
                     ("J_uu", Juu), ("J_gu", Jgu), ("K", K), ("E_nn", Enn),
                     ("H11", He[0, 0]), ("H22", He[1, 1]), ("E_X", E_X),
                     ("E_Z", E_Z), ("E_B", E_B), ("E_triplet", E_T),
                     ("Delta = hbar omega", gap)):
    show(label, value)
show("Delta converted", gap * to_ev, "eV", 3)
print(f"X coefficients on gg, uu = {vX[0]:.6f}, {vX[1]:.6f}")
show("z_gu", zgu * 1e12, "pm", 4)
print(f"<z^2>_g, <z^2>_u = {qg*1e24:.2f}, {qu*1e24:.2f} pm^2")
show("|mu_XB|", abs(mu_XB) * 1e30, "1e-30 C m", 4)
show("|mu_ZB|", abs(mu_ZB) * 1e30, "1e-30 C m", 4)
show("g", approx[1] / 2)
show("D_XX", kappa(V0) * (vX @ Q @ vX))
show("D_BB", kappa(V0) * Q[2, 2])
print(f"N = {N0}: even, odd block sizes = {len(even)}, {len(odd)}")
show("N = 0: ground shift", levels(gap, V0, 0)[0][0] - E_X, digits=8)
for N in range(1, 7):
    r = numeric(V0, N)
    print(f"N = {N}: shift, splitting = {r[0]:.8f}, {r[1]:.8f} aJ")
show("second-order ground shift", approx[0], digits=8)
show("leading splitting 2g", approx[1], digits=8)
print(f"centre shift, matrix and formula = {main[2]:.6f}, {approx[2]:.6f} aJ")
show("lower polariton above coupled ground", odd[0] - even[0])
show("upper polariton above coupled ground", odd[1] - even[0])
for name, pair in zip(("lower", "upper"), weights):
    print(f"{name}: weights of B,0 and X,1 = {pair[0]:.4f}, {pair[1]:.4f}")
show("minimum polariton gap over omega", best.fun, digits=8)
show("hbar omega / Delta at minimum gap", best.x, "(no unit)", 5)
show("ground shift without mu^2 term", no_square, digits=8)
show("ground shift with projected mu squared", projected, digits=8)
show("MAIN ground shift, N = 5", main[0] * to_ev, "eV", 5)
show("MAIN Rabi splitting, N = 5", main[1] * to_ev, "eV", 4)
print("OK")
```

Output:

```
R = 74.0 pm
V = 1.0 nm^3
overlap S = 0.659873 (no unit)
h_g = -5.464111 aJ
h_u = -2.071179 aJ
J_gg = 2.941764 aJ
J_uu = 3.041582 aJ
J_gu = 2.893612 aJ
K = 0.790031 aJ
E_nn = 3.117672 aJ
H11 = -4.868785 aJ
H22 = 2.016897 aJ
E_X = -4.958267 aJ
E_Z = 2.106379 aJ
E_B = -0.733974 aJ
E_triplet = -2.314036 aJ
Delta = hbar omega = 4.224294 aJ
Delta converted = 26.366 eV
X coefficients on gg, uu = 0.993647, -0.112544
z_gu = 49.2429 pm
<z^2>_g, <z^2>_u = 2854.84, 4813.01 pm^2
|mu_XB| = 9.8310 1e-30 C m
|mu_ZB| = 12.3424 1e-30 C m
g = 0.151839 aJ
D_XX = 0.006776 aJ
D_BB = 0.018145 aJ
N = 5: even, odd block sizes = 9, 9
N = 0: ground shift = 0.00677075 aJ
N = 1: shift, splitting = 0.00405078, 0.30329633 aJ
N = 2: shift, splitting = 0.00404752, 0.30372784 aJ
N = 3: shift, splitting = 0.00404752, 0.30372839 aJ
N = 4: shift, splitting = 0.00404752, 0.30372839 aJ
N = 5: shift, splitting = 0.00404752, 0.30372839 aJ
N = 6: shift, splitting = 0.00404752, 0.30372839 aJ
second-order ground shift = 0.00404734 aJ
leading splitting 2g = 0.30367811 aJ
centre shift, matrix and formula = 0.007160, 0.007160 aJ
lower polariton above coupled ground = 4.075542 aJ
upper polariton above coupled ground = 4.379270 aJ
lower: weights of B,0 and X,1 = 0.4804, 0.5189
upper: weights of B,0 and X,1 = 0.5188, 0.4805
minimum polariton gap over omega = 0.30372742 aJ
hbar omega / Delta at minimum gap = 1.00018 (no unit)
ground shift without mu^2 term = -0.00273293 aJ
ground shift with projected mu squared = 0.00272759 aJ
MAIN ground shift, N = 5 = 0.02526 eV
MAIN Rabi splitting, N = 5 = 1.8957 eV
OK
```
